# Exponential composition transient of a sputtered binary target with a mixed layer: a program that tests the result

```python
# Result under test: a binary target AB (bulk fraction b of A) is sputtered while
# a surface layer of fixed thickness w stays uniformly mixed. For equal atomic
# volumes the layer fraction c of A relaxes with ion fluence F as
#   c(F) = c_inf + (b - c_inf) exp(-F/F0),   F0 = N / D,
#   D = (1-b) Y_A + b Y_B,   c_inf = b Y_B / D,
# N = atoms per area in the layer; Y_A, Y_B = component yields, so that one ion
# ejects Y_A c atoms of A and Y_B (1-c) atoms of B.
# For unequal atomic volumes the local relaxation fluence is
#   L(c) = w V(b) / (V(c)^2 D),   V(c) = c V_A + (1-c) V_B.
# Lengths are in nm, fluences in ions/nm^2 unless a label says otherwise.
import numpy as np
from scipy.constants import e, k
from scipy.integrate import solve_ivp
from scipy.linalg import expm


def cross_yield(b, ya, yb):
    return (1 - b) * ya + b * yb


def exponential(fluence, b, ya, yb, atoms):
    d = cross_yield(b, ya, yb)
    end = b * yb / d
    return end + (b - end) * np.exp(-fluence * d / atoms)


def ledger(b, ya, yb, va, vb, width, span, steps,
           enrich=1.0, retained=0.0, ygas=1.0):
    """Count atoms in small fluence steps: eject, then refill with bulk material.
    enrich: A/B ratio of the emitting surface over that of the layer; the surface
    is treated as holding none of the layer's atoms.
    retained: projectiles kept per ion; each takes the mean bulk atomic volume."""
    vbulk = b * va + (1 - b) * vb
    na, nb, ng = b * width / vbulk, (1 - b) * width / vbulk, 0.0
    h = span / steps
    rec = np.empty((steps + 1, 4))
    sum_a = sum_b = 0.0
    for i in range(steps + 1):
        total = na + nb + ng
        metal = (na + nb) / total
        s = enrich * na / (enrich * na + nb)
        rec[i] = na / (na + nb), s, sum_a, sum_b
        out_a = h * ya * metal * s
        out_b = h * yb * metal * (1 - s)
        out_g = h * ygas * ng / total
        freed = out_a * va + out_b * vb + (out_g - h * retained) * vbulk
        fresh = freed / vbulk
        na += b * fresh - out_a
        nb += (1 - b) * fresh - out_b
        ng += h * retained - out_g
        sum_a += out_a
        sum_b += out_b
    return (np.linspace(0, span, steps + 1), *rec.T)


def depth_resolved(b, ya, yb, vol, width, mixing, span, cells=40):
    """Surface fraction when mixing is a diffusion (nm^4 per ion) inside the layer."""
    dz = width / cells

    def rate(_, c):
        speed = vol * (ya * c[0] + yb * (1 - c[0]))
        up = np.empty(cells + 1)              # upward flux of A through cell faces
        up[0] = vol * ya * c[0]
        up[1:-1] = speed * c[1:] + mixing * np.diff(c) / dz
        up[-1] = speed * b
        return np.diff(up) / dz

    grid = np.linspace(0, span, 6001)
    sol = solve_ivp(rate, (0, span), np.full(cells, b), method="BDF",
                    t_eval=grid, rtol=1e-7, atol=1e-9)
    assert sol.success
    return grid, sol.y[0], sol.y.mean(axis=0)


def efold(fluence, x, end):
    """Fluence at which the distance from the end value has fallen to 1/e."""
    return fluence[np.argmax((x - end) / (x[0] - end) < np.exp(-1))]


# --- Master equation: single ejected atoms replaced by random bulk atoms
sites, tb, tya, tyb = 50, 0.2, 3.0, 0.8
count = np.arange(sites + 1)
lose = tya * count / sites * (1 - tb)         # A ejected, B arrives
gain = tyb * (1 - count / sites) * tb         # B ejected, A arrives
gen = np.diag(-lose - gain) + np.diag(lose[1:], 1) + np.diag(gain[:-1], -1)
start = np.zeros(sites + 1)
start[int(round(tb * sites))] = 1.0
master_err = 0.0
for ions in (3.0, 10.0, 25.0, 80.0):
    mean = count @ (expm(gen * ions) @ start) / sites
    master_err = max(master_err, abs(mean - exponential(ions, tb, tya, tyb, sites)))
assert master_err < 1e-9

# --- Strongly unequal atomic volumes: local relaxation fluence from the ledger
ub, uya, uyb, uva, uvb, uw = 0.3, 3.0, 1.0, 0.02, 0.01, 2.0
ud = cross_yield(ub, uya, uyb)
uvbulk = ub * uva + (1 - ub) * uvb
uf0 = uw / uvbulk / ud
f, c, *_ = ledger(ub, uya, uyb, uva, uvb, uw, 6 * uf0, 24000)
uend = ub * uyb / ud
pick = np.array([20, 2000, 6000, 12000, 20000])
measured = (-(c - uend) / np.gradient(c, f))[pick]
vc = c * uva + (1 - c) * uvb
predicted = (uw * uvbulk / (vc**2 * ud))[pick]
volume_err = np.max(np.abs(measured / predicted - 1))
assert volume_err < 2e-3
assert measured[-1] / measured[0] > 1.2       # so the decay is not one exponential

# --- Worked example: argon milling of a copper-nickel alloy (A = Cu, B = Ni)
b, ya, yb, width = 0.55, 2.4, 1.5, 2.0
v_cu, v_ni = 0.0118, 0.0109
current = 0.5e-3                              # A/cm^2
vol = b * v_cu + (1 - b) * v_ni
atoms = width / vol
d = cross_yield(b, ya, yb)
f0, end = atoms / d, b * yb / d
y_start = b * ya + (1 - b) * yb
y_end = 1 / (b / ya + (1 - b) / yb)
flux = current / e                            # ions/(cm^2 s)
t0 = f0 * 1e14 / flux
span, steps = 12 * f0, 48000

f, c, _, sum_a, sum_b = ledger(b, ya, yb, vol, vol, width, span, steps)
model = exponential(f, b, ya, yb, atoms)
ledger_err = np.max(np.abs(c - model))
assert ledger_err < 1e-4
total = sum_a + sum_b
assert abs((total[-1] - total[-2]) / (f[-1] - f[-2]) - y_end) < 1e-4
assert abs((sum_a[-1] - sum_a[-2]) / (total[-1] - total[-2]) - b) < 1e-4
excess = atoms * (b - end)
assert abs(sum_a[-1] - b * total[-1] - excess) < 1e-3 * excess
depth = vol * (y_end * f + (y_start - y_end) * f0 * (1 - np.exp(-f / f0)))
assert np.max(np.abs(depth - vol * total)) < 1e-3
slope = (c[1] - c[0]) / (f[1] - f[0])
assert abs(slope / (-b * (1 - b) * (ya - yb) / atoms) - 1) < 1e-6

# --- Depth-resolved transport: strong mixing must give the exponential
g, surf_strong, _ = depth_resolved(b, ya, yb, vol, width, 100.0, span)
strong_err = np.max(np.abs(surf_strong - exponential(g, b, ya, yb, atoms)))
assert strong_err < 1e-3
mixing = 0.1
g, surf_mix, mean_mix = depth_resolved(b, ya, yb, vol, width, mixing, span)
assert abs(surf_mix[-1] - end) < 1e-3
dev_mix = np.max(np.abs(surf_mix - exponential(g, b, ya, yb, atoms)))

# --- Other neglected effects, sized for the example, partly with trial values
f, c_vol, *_ = ledger(b, ya, yb, v_cu, v_ni, width, span, steps)
assert abs(c_vol[-1] - end) < 1e-3
v_end = end * v_cu + (1 - end) * v_ni
late = f0 * (vol / v_end)**2
enrich = 2.0
f, c_seg, s_seg, *_ = ledger(b, ya, yb, vol, vol, width, span, steps, enrich=enrich)
assert abs(s_seg[-1] - end) < 1e-3
retained, ygas = 0.1, 2.0
f, c_gas, *_ = ledger(b, ya, yb, vol, vol, width, span, steps,
                      retained=retained, ygas=ygas)
assert abs(c_gas[-1] - end) < 1e-3
d_high = cross_yield(b, 1.1 * ya, yb)
diff0, barrier = 1.0, 2.3                     # cm^2/s and eV, rough
t_diff = barrier * e / (k * np.log(diff0 * t0 / (width * 1e-7)**2))

print("TESTS")
print(f"master equation, largest error in c: {master_err:.1e}")
print(f"atom ledger, largest error in c: {ledger_err:.1e}")
print(f"strong-mixing transport, largest error in c: {strong_err:.1e}")
print(f"unequal volumes, largest relative error in L: {volume_err:.1e}")
print(f"unequal-volume test, late L / early L: {measured[-1] / measured[0]:.3f}")
print("EXAMPLE INPUTS (rough)")
print(f"bulk Cu fraction: {b:.2f}; yields Cu, Ni: {ya:.1f}, {yb:.1f} atoms/ion")
print(f"layer thickness: {width:.1f} nm; current: {current * 1e3:.1f} mA/cm2")
print(f"atomic volumes Cu, Ni: {v_cu:.4f}, {v_ni:.4f} nm3")
print("EXAMPLE RESULTS")
print(f"mean bulk atomic volume: {vol:.6f} nm3")
print(f"atoms in layer N: {atoms:.1f} per nm2")
print(f"cross-weighted yield D: {d:.3f} atoms/ion")
print(f"relaxation fluence: {f0:.2f} ions/nm2 = {f0 * 1e14:.3e} ions/cm2")
print(f"same with weights wrongly swapped: {atoms / y_start:.2f} ions/nm2")
print(f"ion flux: {flux:.3e} ions/(cm2 s); relaxation time: {t0:.2f} s")
print(f"steady Cu fraction in layer: {end:.4f}")
print(f"total yield, start and steady: {y_start:.3f}, {y_end:.3f} atoms/ion")
print(f"Cu fraction of ejected atoms at start: {b * ya / y_start:.4f}")
print(f"excess Cu ejected: {excess:.2f} atoms/nm2")
for m in (0.5, 1, 2, 3, 5):
    i = int(round(m * steps / 12))
    print(f"F/F0 = {m:.1f}: c formula {model[i]:.4f}, ledger {c[i]:.4f}, "
          f"depth {depth[i]:.2f} nm")
print(f"fluence to 1% of initial offset: {np.log(100) * f0:.1f} ions/nm2")
print(f"time to 1% of initial offset: {np.log(100) * t0:.1f} s")
print("NEGLECTED EFFECTS")
print(f"unequal volumes: late relaxation fluence {late:.2f} ions/nm2")
print(f"unequal volumes: largest change in c {np.max(np.abs(c_vol - model)):.4f}")
print(f"finite mixing: trial strength {mixing:.2f} nm4 per ion, coarse grid")
print(f"finite mixing: surface 1/e fluence {efold(g, surf_mix, end):.1f} ions/nm2")
print(f"finite mixing: largest change in surface c {dev_mix:.4f}")
print(f"finite mixing: steady layer-mean Cu fraction {mean_mix[-1]:.4f}")
print(f"segregation: trial surface enrichment factor {enrich:.1f}")
print(f"segregation: surface Cu, start and end {s_seg[0]:.4f}, {s_seg[-1]:.4f}")
print(f"segregation: steady layer Cu fraction {c_seg[-1]:.4f}")
print(f"segregation: layer 1/e fluence {efold(f, c_seg, c_seg[-1]):.1f} ions/nm2")
print(f"argon: trial retained {retained:.2f} per ion, argon yield {ygas:.1f}")
print(f"argon: steady argon fraction of layer {retained / ygas:.3f}")
print(f"argon: layer 1/e fluence {efold(f, c_gas, end):.1f} ions/nm2")
print(f"Cu yield +10%: relaxation fluence {atoms / d_high:.2f} ions/nm2")
print(f"Cu yield +10%: steady Cu fraction {b * yb / d_high:.4f}")
print(f"diffusion inputs: {diff0:.1f} cm2/s, {barrier:.1f} eV (rough)")
print(f"temperature where diffusion length = layer: {t_diff:.0f} K")
print("finished without a failed check")
```

It prints:

```
TESTS
master equation, largest error in c: 8.3e-17
atom ledger, largest error in c: 5.4e-06
strong-mixing transport, largest error in c: 1.6e-05
unequal volumes, largest relative error in L: 1.2e-04
unequal-volume test, late L / early L: 1.326
EXAMPLE INPUTS (rough)
bulk Cu fraction: 0.55; yields Cu, Ni: 2.4, 1.5 atoms/ion
layer thickness: 2.0 nm; current: 0.5 mA/cm2
atomic volumes Cu, Ni: 0.0118, 0.0109 nm3
EXAMPLE RESULTS
mean bulk atomic volume: 0.011395 nm3
atoms in layer N: 175.5 per nm2
cross-weighted yield D: 1.905 atoms/ion
relaxation fluence: 92.13 ions/nm2 = 9.213e+15 ions/cm2
same with weights wrongly swapped: 87.98 ions/nm2
ion flux: 3.121e+15 ions/(cm2 s); relaxation time: 2.95 s
steady Cu fraction in layer: 0.4331
total yield, start and steady: 1.995, 1.890 atoms/ion
Cu fraction of ejected atoms at start: 0.6617
excess Cu ejected: 20.52 atoms/nm2
F/F0 = 0.5: c formula 0.5040, ledger 0.5040, depth 1.04 nm
F/F0 = 1.0: c formula 0.4761, ledger 0.4761, depth 2.05 nm
F/F0 = 2.0: c formula 0.4489, ledger 0.4489, depth 4.06 nm
F/F0 = 3.0: c formula 0.4389, ledger 0.4389, depth 6.06 nm
F/F0 = 5.0: c formula 0.4339, ledger 0.4339, depth 10.03 nm
fluence to 1% of initial offset: 424.3 ions/nm2
time to 1% of initial offset: 13.6 s
NEGLECTED EFFECTS
unequal volumes: late relaxation fluence 93.86 ions/nm2
unequal volumes: largest change in c 0.0003
finite mixing: trial strength 0.10 nm4 per ion, coarse grid
finite mixing: surface 1/e fluence 74.1 ions/nm2
finite mixing: largest change in surface c 0.0137
finite mixing: steady layer-mean Cu fraction 0.4544
segregation: trial surface enrichment factor 2.0
segregation: surface Cu, start and end 0.7097, 0.4331
segregation: steady layer Cu fraction 0.2764
segregation: layer 1/e fluence 85.2 ions/nm2
argon: trial retained 0.10 per ion, argon yield 2.0
argon: steady argon fraction of layer 0.050
argon: layer 1/e fluence 90.4 ions/nm2
Cu yield +10%: relaxation fluence 87.19 ions/nm2
Cu yield +10%: steady Cu fraction 0.4098
diffusion inputs: 1.0 cm2/s, 2.3 eV (rough)
temperature where diffusion length = layer: 836 K
finished without a failed check
```
